# Child's law with effective mass for a ballistic semiconductor region

## The decision this result settles

When a short undoped region is put into a device calculation and scattering is judged negligible, one has to choose how its current is computed. One choice is to take the current that the contact can emit and ignore the length of the region. The other is to solve Poisson's equation together with the electron motion, which makes length an input. The derivation below shows when the second choice is needed. Without any collisions, the current at fixed voltage can fall as the inverse square of the length.

## Model and conventions

The region lies between an emitter plane at $x=0$ and a collector plane at $x=L$. "Planar" means that the planes are much wider than $L$, so that all quantities depend on $x$ alone. There is no gate, no doping and no hole charge. Electrons move classically in a parabolic band with isotropic mass $m$, do not scatter, and start at rest. The emitter can supply more electrons than the region accepts. The flow is steady.

The algebra uses atomic units: $\hbar=e=m_e=4\pi\varepsilon_0=1$. The relative permittivity is $\kappa$. The electrostatic potential $\phi(x)$ satisfies $\phi(0)=0$ and $\phi(L)=V>0$, so $V$ is the drop between the two planes. It is not the difference of the contact Fermi levels.

An electron has charge $-1$ and potential energy $-\phi$. Starting at rest at $\phi=0$, it has total energy zero:

$$\tfrac12 mv^2-\phi=0,\qquad v=\sqrt{2\phi/m}.$$

Let $n$ be the electron density and $J=nv$ the magnitude of the current density. In steady flow no charge accumulates anywhere, so $J$ is the same at every $x$.

The charge density is $-n$. Poisson's equation, $\phi''=-4\pi(-n)/\kappa$, therefore has a positive right side:

$$\phi''=\frac{4\pi n}{\kappa}=\frac{4\pi J}{\kappa}\sqrt{\frac{m}{2}}\;\phi^{-1/2}.$$

The potential controls the speed, the speed controls the density, and the density controls the potential. Length enters through this loop.

## First integration

Multiply by $\phi'$. The left side becomes $(\phi'^2/2)'$. On the right, $\phi^{-1/2}\phi'=(2\phi^{1/2})'$. Integrating from the emitter, with $F_0=\phi'(0)$, gives

$$\tfrac12\left(\phi'^2-F_0^2\right)=\frac{8\pi J}{\kappa}\sqrt{\frac m2}\;\phi^{1/2}.$$

Multiply by 2 and use $2\sqrt{m/2}=\sqrt{2m}$:

$$\phi'^2=F_0^2+\frac{8\pi J}{\kappa}\sqrt{2m\phi}.$$

The square root is the electron momentum $p=mv$. Multiplying by $\kappa/8\pi$ gives

$$\frac{\kappa}{8\pi}\left(\phi'^2-F_0^2\right)=Jp=nmv^2.$$

The difference in field stress between two planes is the force per area on the electrons between them. It equals the momentum they carry out per area and time. This balance contains no friction, because nothing scatters.

## The field at the emitter

The constant $F_0$ is fixed by what the emitter can do.

If $F_0<0$, the potential becomes negative just inside the region. An electron of total energy zero cannot go there, so no current would flow.

If $F_0>0$, electrons waiting at rest are pulled in. With ample supply, more charge enters, and this charge lowers the field at the emitter. The process stops when

$$F_0=0.$$

This value also gives the largest steady current at fixed $V$ and $L$. To see why, write the length as

$$L=\int_0^V\frac{d\phi}{\phi'}=\int_0^V\frac{d\phi}{\sqrt{F_0^2+(8\pi J/\kappa)\sqrt{2m\phi}}}.$$

The integrand decreases when either $F_0$ or $J$ grows. If $F_0$ is raised while $L$ and $V$ are held fixed, $J$ must fall. Solving this condition numerically for $F_0=0.25$, $0.5$ and $0.75$ times $V/L$ gives currents of 0.913, 0.698 and 0.387 times the maximum. At $F_0=V/L$ the field is uniform and the current is zero.

## Second integration

With $F_0=0$, take the positive root, since the potential rises toward the collector:

$$\phi'=A\,\phi^{1/4},\qquad A^2=\frac{8\pi J}{\kappa}\sqrt{2m}.$$

Separate the variables and integrate from $\phi(0)=0$:

$$\int_0^{\phi}\frac{d\phi}{\phi^{1/4}}=\frac43\phi^{3/4}=Ax.$$

The separated equation would also allow $\phi$ to stay at zero over a first stretch. Poisson's equation excludes this: the speed would vanish there and the density would be infinite, while $\phi''$ would be zero.

Now set $x=L$, $\phi=V$ and square:

$$\frac{16}{9}V^{3/2}=\frac{8\pi J}{\kappa}\sqrt{2m}\,L^2.$$

Solving for $J$, and using $2/\sqrt{2m}=\sqrt{2/m}$,

$$\boxed{J=\frac{\kappa}{9\pi}\sqrt{\frac2m}\;\frac{V^{3/2}}{L^2}}$$

This is Child's law with effective mass and permittivity. To reach SI units, replace $4\pi/\kappa$ by $1/(\kappa\varepsilon_0)$ and $m$ by $m^*/e$, where $m^*$ is the mass in kilograms:

$$J=\frac49\,\kappa\varepsilon_0\sqrt{\frac{2e}{m^*}}\;\frac{V^{3/2}}{L^2}.$$

The derivation assumed steady flow. A time-dependent calculation can test whether the mean current reaches the same value without that assumption. Thin sheets of charge were released from rest, each with the charge needed to cancel the emitter field at that moment, and were then moved by Newton's law. The voltage was raised gradually from zero and then held. In scaled units with a final $V=1$, the current averaged over late times, divided by Child's value, was 0.998 for $L=1$, $m=1$; 0.999 for $L=2$, $m=1$; and 0.996 for $L=1$, $m=0.25$. The two lengths give an exponent of $-1.999$.

## Why length matters without collisions

The potential profile follows from $\phi^{3/4}\propto x$:

$$\phi=V\left(\frac xL\right)^{4/3},\qquad \phi'=\frac{4V}{3L}\left(\frac xL\right)^{1/3}.$$

With $v_L=\sqrt{2V/m}$, the speed is $v=v_L(x/L)^{2/3}$. The density $n=J/v$ varies as $x^{-2/3}$. It diverges at the emitter, but its integral is finite. By Poisson's equation the number of electrons per area is

$$N=\frac{\kappa}{4\pi}\left[\phi'(L)-\phi'(0)\right]=\frac{\kappa V}{3\pi L}.$$

The transit time is

$$T=\int_0^L\frac{dx}{v}=\frac{L}{v_L}\int_0^1 s^{-2/3}ds=\frac{3L}{v_L}.$$

In steady flow the whole stored charge is replaced once per transit time, so

$$J=\frac NT=\frac{\kappa V}{3\pi L}\,\frac{v_L}{3L}=\frac{\kappa Vv_L}{9\pi L^2},$$

which is the boxed law again. At fixed $V$, one factor $1/L$ comes from the charge that the voltage can hold, and the other from the time of flight. The mass affects only the second factor: $N$ does not contain $m$, while $T\propto\sqrt m$.

Integrating $dt=dx/v$ up to a general $x$ gives $t=T(x/L)^{1/3}$, or $x=L(t/T)^3$. Electrons enter at a steady rate, so half of those present have been inside for less than $T/2$. They occupy the first eighth of the length. The sheet calculation with $L=2$ found a charge fraction of 0.50 there.

This has a consequence for interpreting data. Suppose a current obeying this law were fitted with a drift formula $J=(N/L)\,\mu_{\rm app}V/L$. Since $J=N/T$,

$$\mu_{\rm app}=\frac{L^2}{VT}=\frac{Lv_L}{3V}.$$

This apparent mobility is finite and grows with length, although the model has no scattering. Length dependence by itself is therefore no evidence of collisions.

## A second case: limited supply

Suppose that the contact can deliver only a fixed current density $J_s$, still with negligible injection speed. If $J_s$ is smaller than Child's value, all supplied electrons cross, $F_0$ stays positive, and $J=J_s$ whatever the length. At fixed $V$ the change occurs at

$$L_s=\left[\frac{\kappa}{9\pi J_s}\sqrt{\frac2m}\,V^{3/2}\right]^{1/2}.$$

For $L<L_s$ the supply sets the current; for $L>L_s$ space charge does. Both regimes are ballistic.

A gated ballistic transistor can also lose the $L^{-2}$ dependence. If the gate fixes the charge at the top of the source barrier, and the injection speed there is fixed too, their product is the current and does not contain $L$. When the gate controls that charge poorly, this argument no longer applies.

## Other bands

For another band let $K(p)$ be the kinetic energy for motion along $x$, with $K(0)=0$ and $K$ rising with $p$ at least up to $K=V$. Then $K=\phi$ and $v=dK/dp$, so $1/v=dp/d\phi$. Poisson's equation times $\phi'$ becomes

$$\phi'\phi''=\frac{4\pi J}{\kappa}\frac{dp}{d\phi}\phi'=\frac{4\pi J}{\kappa}\frac{dp}{dx}.$$

With zero emitter field this integrates to $\phi'^2=8\pi Jp/\kappa$. Separating and integrating once more,

$$J=\frac{\kappa}{8\pi L^2}\left[\int_0^V\frac{d\phi}{\sqrt{p(\phi)}}\right]^2.$$

For $p=\sqrt{2m\phi}$ the bracket is $(2m)^{-1/4}\,\tfrac43V^{3/4}$, and the boxed law returns.

## Worked example

Take a region like GaAs in a short n$^+$-i-n$^+$ diode at 77 K, with $L=50$ nm and $V=0.2$ V. Rough typical parameters are $m=0.067$ and $\kappa=12.9$. The collector speed is

$$v_L=\sqrt{\frac{2(1.602\times10^{-19})(0.2)}{0.067(9.109\times10^{-31})}}=1.025\times10^6\ \text{m/s}.$$

The transit time is $3(50\times10^{-9})/(1.025\times10^6)$ s, or 0.146 ps. The collector field is $4(0.2)/[3(50\times10^{-7})]$ V/cm, which is 0.0533 MV/cm. The corresponding mean density is $7.60\times10^{16}$ cm$^{-3}$. Dividing stored charge by transit time,

$$J=\frac{(1.602\times10^{-19})(7.60\times10^{16})(50\times10^{-7})}{0.1464\times10^{-12}}\ \frac{\text{A}}{\text{cm}^2}\approx416\ \text{kA/cm}^2.$$

In atomic units this is $1.76\times10^{-9}$. At 100 nm and the same drop, the law gives 104 kA/cm$^2$.

## When electrons do not start at rest

The thermal energy at 77 K is 0.0066 eV, about 3% of the 0.2 eV gained. The effect on the current is much larger than 3%. A single injection energy $K_0$ shows why. Let $K=K_0+\phi$, and keep zero field at $x=0$. The first integral becomes

$$\phi'^2=\frac{8\pi J}{\kappa}\sqrt{2m}\left(\sqrt K-\sqrt{K_0}\right).$$

Put $s=\sqrt K$, $s_0=\sqrt{K_0}$ and $w=s-s_0$. Then $dK=2s\,ds$ and

$$\int\frac{2s\,ds}{\sqrt{s-s_0}}=2\int\frac{w+s_0}{\sqrt w}\,dw=\frac43\sqrt{s-s_0}\,(s+2s_0).$$

Comparing with the cold result at the same $V$ and $L$, and writing $s_L=\sqrt{V+K_0}$,

$$\frac{J}{J_{\rm Child}}=\frac{(s_L-s_0)(s_L+2s_0)^2}{V^{3/2}}\approx1+3\sqrt{\frac{K_0}{V}}.$$

The last form is the leading correction for $K_0\ll V$. It depends on a square root, so an injection energy of 1% of $V$ already raises the current by about 30%. Initial speed matters most near the emitter, where cold electrons would be slow and dense.

A real contact injects a distribution. When it offers more current than can flow, a potential barrier forms and turns back the excess. Put $x=0$ at the barrier top, where the field is zero because the potential has an extremum. Let $\mu$ be the source Fermi level above the barrier top, and $\epsilon$ the energy of motion along $x$ there. Write $k_BT$ for the thermal energy. The current is the integral of $2v_xf/(2\pi)^3$ over wave vectors with $k_x>0$, where $f$ is the Fermi function. Use $v_x\,dk_x=d\epsilon$, and $2\pi m\,dE_\perp$ for the transverse area element. The prefactor is $2(2\pi m)/(8\pi^3)=m/2\pi^2$, so

$$J=\int_0^\infty W\,d\epsilon,\qquad W(\epsilon)=\frac{mk_BT}{2\pi^2}\ln\left[1+e^{(\mu-\epsilon)/k_BT}\right].$$

Each energy slice contributes its own momentum gain to the field stress:

$$\phi'^2=\frac{8\pi}{\kappa}\int_0^\infty W(\epsilon)\left[\sqrt{2m(\epsilon+\phi)}-\sqrt{2m\epsilon}\right]d\epsilon.$$

The value of $\mu$ is adjusted until $\int_0^Vd\phi/\phi'=L$. Here $L$ and $V$ are counted from the barrier top to the collector plane, and electrons coming from the collector are left out. For the example at 77 K this gives $\mu=0.034$ eV and $J=709$ kA/cm$^2$, which is 1.70 times Child's value. At 300 K, with $L$, $V$ and the material parameters unchanged, the factor is 1.98. Electrons from the collector matter more at this temperature: for a collector doped at $10^{18}$ cm$^{-3}$, including them lowers the factor to about 1.6. As a check of the limit, a region $10^4$ times longer at a temperature $10^5$ times lower gives 1.006 times Child's value.

Length dependence survives. Doubling $L$ to 100 nm at 77 K and fixed $V$ lowers the warm current to 161 kA/cm$^2$, an effective exponent of $-2.14$. The fall is steeper than $L^{-2}$ because the excess over Child's value shrinks, from a factor of 1.70 to about 1.55. A smaller current requires a smaller $\mu$, and the electrons passing the barrier then carry less energy.

With contact doping of $10^{18}$ cm$^{-3}$, the source Fermi level is 0.054 eV above its band edge. The barrier top therefore lies $0.054-0.034=0.020$ eV above that edge. Suppose first that both contacts have this doping and flat bands up to their planes. The difference between the Fermi levels is then $0.200-0.020=0.180$ V. The source plane lies about 8.5 nm before the barrier top, so the undoped layer in this calculation is about 58 nm wide. A layer 50 nm wide between its two planes, with the same difference between the Fermi levels and with collector electrons included, would carry about 900 kA/cm$^2$. Real contacts of this doping lose some electrons to the undoped layer. This bends the bands inside the contacts, which then take up part of the voltage. A semiclassical estimate that includes the bending, with the electrons inside the contacts in local equilibrium, gives about 700 instead of 900 kA/cm$^2$. For an undoped layer of 100 nm at the same bias it gives about 200 kA/cm$^2$, an effective exponent near $-1.8$. The width of the undoped layer and the applied bias should therefore not be inserted directly for $L$ and $V$.

With flat-band contacts and the same $V$ and temperature, the barrier disappears when $L$ is reduced to 34 nm. Band bending in the contacts shifts this limit to a thinner undoped layer. For shorter regions the contact supply limits the current, and the barrier calculation no longer applies.

## The model beside a real diode

The parameters describe a plausible short GaAs diode, but 416 kA/cm$^2$ is not a prediction for one. The assumption that fails most clearly, among those whose effect on the current was calculated, is injection at rest: correcting it raises the current by 70% at 77 K within the semiclassical ballistic model, with $L$ and $V$ counted from the barrier top. The current density is also high. The product $JV$ is about 83 kW/cm$^2$ for the cold current and 142 kW/cm$^2$ for the warm one, so keeping the lattice at 77 K is a further assumption.

Scattering is not negligible. Take a rough optical-phonon energy of 0.036 eV and a rough emission time $\tau=0.15$ ps. Since $t/T=(\phi/V)^{1/4}$, a cold electron spends

$$0.1464\left[1-\left(\frac{0.036}{0.2}\right)^{1/4}\right]\text{ps}=0.051\ \text{ps}$$

above the emission threshold. With constant rates and thermal absorption included, the expected number of phonon events per crossing is 0.35 for a cold electron at 77 K, and about 71% of such electrons cross without one. Electrons injected over the barrier already carry some energy and reach the threshold sooner. For them the estimate is about 63% at 77 K and 43% at 300 K. The resulting change of current was not calculated, so "ballistic" is a rough description at 77 K and a poor one at 300 K.

The ends of the region are also less sharp than the model assumes. Near the emitter, classical motion is doubtful where $px$ is below about $\hbar$. For the Child profile, $px=\hbar$ at 6.5 nm, where the potential is 0.013 V. Near the other end, collector electrons with energies up to 0.054 eV can climb back to where $\phi=V-0.054$ V. In the unperturbed profile this is 10 nm from the collector, a fifth of the region. Their charge changes the profile: including it at the same $L$ and $V$ lowers the warm current from 709 to about 660 kA/cm$^2$. The warm formula without collector electrons applies only to the part of the region that they do not reach, with $L$ and $V$ counted from the barrier top to the end of that part.

Two other effects are modest. A rough nonparabolicity of 0.6 eV$^{-1}$, defined by $K(1+\alpha K)=p^2/2m$, lowers the cold current by 2.4% and the warm current by about 5% at 77 K, at the same $L$ and $V$. Residual doping of $10^{15}$ cm$^{-3}$ is 1.3% of the mean electron density. Two thresholds are not reached by cold electrons: the drop is 0.69 of a rough upper-valley energy of 0.29 eV, and the collector field of the cold profile is 0.13 of a rough breakdown field of 0.4 MV/cm. Electrons from the collector raise this field, but in the 50 nm layer with flat-band contacts it stays below 0.3 of the breakdown value. At larger voltages, transfer to heavier valleys would have to be included. The lowest GaAs valley is nearly isotropic; for an ellipsoidal valley with a principal axis along $x$, the mass in Child's law is the one along $x$.

For a device calculation, the choice follows from comparing supply with space charge. If the contact can supply only much less than Child's value, the supply sets the ballistic current and length drops out. If it can supply much more, Poisson's equation must be solved and length retained; whether the simple law is accurate enough then depends on the injection energy and on how far $L$ and $V$ differ from the layer width and the applied bias. If the two are comparable, the warm calculation is needed to tell which one limits the current: in the example with flat-band contacts, the barrier vanishes while the supply is still about 1.8 times Child's value. The input values and the main results are listed in the numerical output below.

## Computed values

```
Region length: 50 nm
Potential drop between planes: 0.2 V
Temperature: 77 K
Effective mass: 0.067 electron masses
Relative permittivity: 12.9
Child current density: 1.759e-09 atomic units
Child current density: 416.1 kA/cm2
Child current at twice the length: 104 kA/cm2
Speed at collector: 1.025e+06 m/s
Transit time: 0.1464 ps
Field at collector: 0.05333 MV/cm
Density at collector: 2.535e+16 cm^-3
Mean density: 7.604e+16 cm^-3
Sheet simulation / Child law, L=1,m=1: 0.99812
Sheet simulation / Child law, L=2,m=1: 0.99906
Sheet simulation / Child law, L=1,m=0.25: 0.99625
Length exponent from simulation: -1.999
Simulated charge fraction in first eighth: 0.5
J/J_Child at emitter field 0.0 V/L: 1
J/J_Child at emitter field 0.25 V/L: 0.9134
J/J_Child at emitter field 0.5 V/L: 0.6976
J/J_Child at emitter field 0.75 V/L: 0.3873
Warm current, 77 K: 709 kA/cm2
Warm current / Child, 77 K: 1.704
Warm current at twice the length, 77 K: 161 kA/cm2
Warm length exponent, 50 to 100 nm: -2.139
Warm current / Child, 300 K: 1.976
Cold long-region current / Child: 1.0059
Contact doping: 1e+18 cm^-3
Thermal energy, 77 K: 0.006635 eV
Contact Fermi level above band edge, 77 K: 0.05374 eV
Fermi level above barrier top, 77 K: 0.03411 eV
Contact Fermi level above band edge, 300 K: 0.04188 eV
Fermi level above barrier top, 300 K: 0.01013 eV
Length at which barrier vanishes, 77 K: 34.19 nm
Bias between Fermi levels, 77 K: 0.1804 V
Reach of collector electrons: 10.46 nm
Phonon energy (rough): 0.036 eV
Phonon emission time (rough): 0.15 ps
Time above phonon energy: 0.05104 ps
Expected phonon events, 77 K: 0.3461
Fraction without phonon event, 77 K: 0.7075
Expected phonon events, 300 K: 0.7753
Fraction without phonon event, 300 K: 0.4606
Nonparabolicity (rough): 0.6 1/eV
Nonparabolic current / Child: 0.9756
Wave length scale at emitter: 6.542 nm
Potential at that distance: 0.01329 V
Residual doping (rough): 1e+15 cm^-3
Residual doping / mean density: 0.01315
Upper valley energy (rough): 0.29 eV
Potential drop / upper valley energy: 0.6897
Breakdown field (rough): 0.4 MV/cm
Collector field / breakdown field: 0.1333
```
